# Thermal-radiation current of an ideal 2 µm detector at 300 K

## One channel first

Consider a single-mode light guide of length $L$, closed on itself, with one polarization, filled with thermal radiation at temperature $T$. How many photons with frequency above a cutoff $\nu_c$ pass a given point per second, moving to the right?

Let the waves travel at speed $c$. A whole number of wavelengths must fit into $L$, so the allowed frequencies of right-moving waves are $\nu=mc/L$, spaced by $c/L$. A photon in any of these modes passes the given point $c/L$ times per second. The mean number of photons in a mode is the Bose occupation

$$\bar n(\nu)=\frac{1}{e^{h\nu/kT}-1},$$

where $h$ is Planck's constant and $k$ is Boltzmann's constant. The passing rate is therefore $\sum_m (c/L)\,\bar n(\nu_m)$. Since $c/L$ is also the frequency spacing, the sum becomes an integral for a long guide:

$$R=\int_{\nu_c}^{\infty}\bar n(\nu)\,d\nu .$$

The length has dropped out. If $h\nu_c\gg kT$, the $-1$ in the occupation is negligible, and

$$R\approx\int_{\nu_c}^{\infty}e^{-h\nu/kT}d\nu=\frac{kT}{h}\,e^{-x_c},\qquad x_c=\frac{h\nu_c}{kT}=\frac{hc}{\lambda_c kT}.$$

At $T=300$ K, $kT/h=6.251\times10^{12}$ Hz. For a cutoff wavelength $\lambda_c=2$ µm the photon energy at the cutoff is 0.620 eV, while $kT$ is 25.85 meV, so $x_c=23.98$ and $e^{-x_c}=3.853\times10^{-11}$. The channel delivers

$$R\approx 6.251\times10^{12}\times3.853\times10^{-11}\approx 241\ \text{photons per second}.$$

## From one channel to a square centimetre

The detector is flat and faces a black hemisphere at 300 K through a medium of index 1. It absorbs every photon with wavelength below 2 µm, from all directions of the hemisphere and in both polarizations, and none with a longer wavelength. Each absorbed photon yields one collected electron, with no gain. Radiation enters through the front face alone.

The light falling on an area $A$ can be sorted by its wavevector component parallel to the surface. Allowed values of this component have density $A/(2\pi)^2$ in their plane. A wave of wavelength $\lambda$ can reach the surface if the parallel component is no longer than $2\pi/\lambda$, which is a disc of area $\pi(2\pi/\lambda)^2$. The number of channels, counting two polarizations, is

$$2\cdot\frac{A}{(2\pi)^2}\cdot\pi\left(\frac{2\pi}{\lambda}\right)^2=\frac{2\pi A}{\lambda^2}.$$

Each is a one-dimensional channel like the guide above. Its photons approach the surface more slowly when they travel obliquely, but the rate is still $\int\bar n\,d\nu$: the speed along the normal is $d\omega/dk_z$, the modes have density $dk_z/2\pi$ per unit length, and the product is $d\omega/2\pi=d\nu$.

Most of the photons lie close to the cutoff because the occupation falls so steeply, so put $\lambda=\lambda_c=2\times10^{-4}$ cm in the channel count:

$$\frac{2\pi}{\lambda_c^2}=\frac{6.283}{4\times10^{-8}\ \text{cm}^2}=1.571\times10^{8}\ \text{cm}^{-2}.$$

Multiplying by 241 photons per second gives $3.78\times10^{10}$ photons/(cm² s). With the electron charge $q=1.602\times10^{-19}$ C, the current density is about 6.1 nA/cm². This estimate is slightly low, because photons above the cutoff frequency have more channels than those at the cutoff.

## The controlled derivation

Now count the modes in three dimensions, without fixing the channel number. In a periodic box of side $L$ the wavevectors are $\mathbf k=2\pi(n_x,n_y,n_z)/L$ with integer components, and each carries two polarizations. The number of photons per unit volume in the element $d^3k$ is $2\bar n\,d^3k/(2\pi)^3$. Photons whose direction makes an angle $\theta$ with the normal of a plane cross it at a rate per area equal to their density times $c\cos\theta$. Integrating over the hemisphere of directions that approach the detector, the flux is

$$\Phi=\frac{2c}{(2\pi)^3}\int k^2\,\bar n\,dk\int_0^{2\pi}d\varphi\int_0^{\pi/2}\cos\theta\sin\theta\,d\theta .$$

The angular integral is $2\pi\times\tfrac12=\pi$. It is smaller than the solid angle $2\pi$ because oblique photons see a foreshortened area. Hence

$$\Phi=\frac{c}{4\pi^2}\int k^2\,\bar n\,dk .$$

With $k=2\pi\nu/c$, we have $k^2dk=8\pi^3\nu^2d\nu/c^3$, so

$$\Phi=\frac{2\pi}{c^2}\int_{\nu_c}^{\infty}\frac{\nu^2\,d\nu}{e^{h\nu/kT}-1}.$$

This is the channel argument again, with $2\pi\nu^2/c^2=2\pi/\lambda^2$ channels per area kept inside the integral. Substituting $x=h\nu/kT$, which gives $\nu^2d\nu=(kT/h)^3x^2dx$, yields

$$\Phi=\frac{2\pi}{c^2}\left(\frac{kT}{h}\right)^3 I(x_c),\qquad I(x_c)=\int_{x_c}^{\infty}\frac{x^2\,dx}{e^x-1}.$$

To evaluate $I$, write

$$\frac1{e^x-1}=\frac{e^{-x}}{1-e^{-x}} .$$

Throughout the integration range the factor $1/(1-e^{-x})$ lies between 1 and $1/(1-e^{-x_c})$. Replacing it by 1 therefore underestimates $I$ by a fraction smaller than $e^{-x_c}\approx4\times10^{-11}$ of the true value. Two integrations by parts do the rest:

$$\int_{x_c}^\infty x^2e^{-x}dx=x_c^2e^{-x_c}+2\int_{x_c}^\infty x\,e^{-x}dx,$$

$$\int_{x_c}^\infty x\,e^{-x}dx=x_ce^{-x_c}+\int_{x_c}^\infty e^{-x}dx=(x_c+1)e^{-x_c}.$$

The generated current density $J_0=q\Phi$ is thus

$$J_0\approx q\,\frac{2\pi}{c^2}\left(\frac{kT}{h}\right)^3e^{-x_c}\left(x_c^2+2x_c+2\right).$$

The prefactor $(2\pi/c^2)(kT/h)^3$ is $1.7076\times10^{18}$ cm⁻² s⁻¹, and the polynomial is $575.02+47.96+2=624.98$. Therefore

$$\Phi=1.7076\times10^{18}\times3.853\times10^{-11}\times624.98=4.112\times10^{10}\ \text{cm}^{-2}\,\text{s}^{-1},$$

$$J_0=6.59\ \text{nA/cm}^2=6.59\times10^{-5}\ \text{A/m}^2 .$$

Rounded to one figure, this is 7 nA/cm².

## Comparing the two routes

The quick estimate amounts to keeping $x_c^2$ alone in the polynomial. It gives 6.06 nA/cm², which is 8% below the full result. The missing terms, relative to $x_c^2$, are $2/x_c+2/x_c^2=0.087$, and $1/1.087=0.92$.

The full formula was tested in two other ways. Direct numerical integration of the Planck spectrum over wavelength gives $4.1118\times10^{10}$ photons/(cm² s), equal to the formula at the digits shown. An explicit sum over the modes of a periodic box, with mode spacing $hc/L=0.2\,kT$, gives $4.1116\times10^{10}$ in the same unit. Such close agreement is partly chance: because lattice points fall unevenly about the sharp cutoff, spacings between $0.15\,kT$ and $0.25\,kT$ scatter around the formula by up to 0.2%. The sum uses neither the angular integral nor the integration by parts.

The assumption that the photons crowd near the cutoff can also be checked: 69% of them have wavelengths between 1.9 and 2.0 µm. The detector uses the extreme short-wavelength tail of the room-temperature spectrum.

The opposite limit shows how extreme. If the cutoff moves to infinite wavelength, $x_c\to0$ and the Boltzmann approximation fails. Expanding the occupation instead as $\sum_{m\ge1}e^{-mx}$ and integrating each term gives

$$I(0)=\sum_{m=1}^{\infty}\frac{2}{m^3}\approx2.404 .$$

The flux of all thermal photons is then $1.7076\times10^{18}\times2.404=4.1\times10^{18}$ cm⁻² s⁻¹, corresponding to about 0.66 A/cm². The 2 µm detector responds to one photon in $10^8$ of this total.

## Why one figure is enough

Since $J_0$ depends on the tail, it is sensitive to both temperature and cutoff. Let $G(x)=e^{-x}(x^2+2x+2)$. Its derivative is

$$G'(x)=e^{-x}\left[-(x^2+2x+2)+(2x+2)\right]=-x^2e^{-x},$$

so

$$\frac{d\ln G}{d\ln x}=-\frac{x^3}{x^2+2x+2}.$$

Because $x_c\propto1/(\lambda_cT)$, a relative increase of $\lambda_c$ or $T$ is an equal relative decrease of $x_c$. Temperature also enters through the prefactor $T^3$. Hence

$$\frac{\partial\ln J_0}{\partial\ln\lambda_c}=\frac{x_c^3}{x_c^2+2x_c+2}=22.06,\qquad
\frac{\partial\ln J_0}{\partial\ln T}=3+22.06=25.06 .$$

At fixed cutoff, one kelvin changes $J_0$ by $25.06/300\approx8\%$. At fixed temperature, a 1% shift of the cutoff, 20 nm, changes it by about 22% to first order (24% upward for a longer cutoff, 20% downward for a shorter one). Larger steps must be computed from the full formula: $J_0$ is 14.8 nA/cm² at 310 K with the 2 µm cutoff, and 18.8 nA/cm² at 300 K with a 2.1 µm cutoff.

The difference between 6.59 and 7.0 nA/cm² is $\ln(7.0/6.59)\approx0.06$ on the logarithmic scale. A cutoff longer by $0.06/22\approx0.3\%$, about 5.5 nm, would remove it.

## When this current is a dark current

$J_0$ is a gross generation rate expressed as a current. What an ammeter shows depends on the detector's own temperature and bias.

If the detector is cold, still has a 2 µm cutoff, and looks at 300 K surroundings, its own emission is negligible. At zero bias it delivers $J_0$ as a background photocurrent.

If the detector is itself at 300 K, it also emits. A body that absorbs all photons below 2 µm emits there as a black body. At zero bias it is in equilibrium with its surroundings, emission balances absorption, and the net current is zero. A voltage $V$ (positive in the forward direction) separates the electron and hole quasi-Fermi levels. Assume that this separation equals $qV$ throughout the absorber. The occupation of the emitted radiation becomes

$$\frac{1}{e^{(h\nu-qV)/kT}-1}\approx e^{qV/kT}e^{-h\nu/kT},$$

provided that $h\nu-qV\gg kT$. All emission is multiplied by the same factor, and the net reverse current for $V<0$ is

$$J_{\rm rev}=J_0\left(1-e^{qV/kT}\right).$$

At $V=-0.1$ V the emission has fallen to 2.1% of its zero-bias value, so the current is $0.979\,J_0$. A reverse bias of a few $kT/q$ thus turns the thermal radiation of the surroundings into a dark current: it flows with no signal light present.

The noise follows from the photon statistics. Differentiating the mean occupation gives the thermal variance of one mode,

$$-\frac{d\bar n}{dx}=\frac{e^x}{(e^x-1)^2}=\bar n(1+\bar n).$$

Here $\bar n\le4\times10^{-11}$, so the variance equals the mean for every practical purpose, and the arrivals have ordinary shot noise. A square pixel of side 15 µm has an area of $2.25\times10^{-6}$ cm². In 10 ms it collects

$$4.112\times10^{10}\times2.25\times10^{-6}\times10^{-2}\approx925\ \text{electrons},$$

with an rms fluctuation $\sqrt{925}\approx30$ electrons. This applies when emission is suppressed. At zero bias and equal temperatures the mean current vanishes, but the two opposing random streams do not.

## The refractive index and the back face

The detector material has an index well above 1, and thermal radiation inside it is denser. At a given frequency the wavelength is shorter by the factor $n$, so there are $n^2$ times as many channels per area. This does not multiply the exchange through the front face. Internal rays leave only within the escape cone, $\sin\theta_c=1/n$, and their share of the internal flux is

$$\int_0^{\theta_c}2\sin\theta\cos\theta\,d\theta=\sin^2\theta_c=\frac1{n^2}.$$

The two factors cancel, and the front-face result keeps its vacuum value when surface reflection is absent.

The back face is different if the absorber sits on a transparent substrate. Suppose that a black region at 300 K lies behind the substrate in optical contact with it, and that the absorber has the higher index, so that no rays are totally reflected on the way in. The flux from that side can then reach $n_{\rm sub}^2$ times the vacuum value. For a rough index of 3.1, as for InP, $n_{\rm sub}^2=9.61$, and the addition is at most 63 nA/cm². A perfect mirror between absorber and substrate removes it. The value of 7 nA/cm² therefore belongs to a detector that exchanges radiation through its front face alone.

## Beside a real photodiode

An indium-rich InGaAs photodiode can have a cutoff near 2 µm and be used near 300 K. The following parameters are rough typical values for that case: a 3 µm absorber of index 3.5, donor doping of $10^{16}$ cm⁻³, acceptor doping of $10^{18}$ cm⁻³ on the other side, a trap (Shockley-Read-Hall) lifetime of 1 µs, which is not the total carrier lifetime because radiative recombination in the doped layer is comparably fast, relative permittivity 14, and 1 V reverse bias. The lifetime is the least certain, since it depends on crystal defects. The assumption that such a diode breaks most strongly is that radiation is the sole source of carriers. In this model, generation through traps gives about $1.6\times10^4$ nA/cm², or 16 µA/cm², some 2400 times $J_0$.

That number comes from the Shockley-Read-Hall rate for a trap at the intrinsic Fermi level (here about $1.9\,kT$ above mid-gap) with equal electron and hole lifetimes $\tau$:

$$U=\frac{n_i^2-np}{\tau(n+p+2n_i)} .$$

In this section $n$ and $p$ are the electron and hole densities. The intrinsic density is $n_i=\sqrt{N_cN_v}\,e^{-E_g/2kT}$, with band densities $N=2(2\pi mkT/h^2)^{3/2}$. Rough masses of 0.037 and 0.45 free-electron masses give $n_i=7.2\times10^{12}$ cm⁻³. Where the reverse-biased junction has swept out both carriers, $n$ and $p$ are far below $n_i$ and $U\approx n_i/2\tau$.

The junction is depleted over $W=\sqrt{2\varepsilon V_{\rm tot}/(qN_d)}$, where $N_d$ is the donor density and $V_{\rm tot}=1.49$ V is the bias plus the built-in voltage. This follows from integrating the uniform donor charge twice, and it gives $W=0.48$ µm. Near either edge one carrier type is still plentiful and $U$ is small. Placing the boundaries where $n$ or $p$ equals $2n_i$, where the rate has dropped to half, leaves a generating width $W_{\rm eff}=0.27$ µm. Then

$$J_{\rm trap}\approx\frac{q\,n_iW_{\rm eff}}{2\tau}
=\frac{1.602\times10^{-19}\times7.22\times10^{12}\times2.70\times10^{-5}}{2\times10^{-6}}\ \text{A/cm}^2 ,$$

which is $1.56\times10^{-5}$ A/cm². Integrating $U$ through the same depletion profile gives $1.57\times10^{-5}$ A/cm², so the sharp boundaries cost less than 1%. The depletion approximation itself costs more: a self-consistent field raises the value by about 3%, to $1.62\times10^{-5}$ A/cm².

With everything else fixed, $J_{\rm trap}$ varies as $1/\tau$, and a lifetime of about 2.4 ms would be needed to bring it down to $J_0$. Cooling the detector together with its surroundings lowers both currents, but not equally. At fixed gap and lifetime, the exponential factor of the trap current is $e^{-E_g/2kT}$, while that of the radiative current, with surroundings at the detector's temperature, is $e^{-E_g/kT}$. The radiative current falls faster.

The undepleted part of the absorber also generates carriers. There $n\approx N_d$ is much larger than $n_i$ and $p$, so $U\le n_i^2/(\tau N_d)$. If every hole generated in the remaining 2.5 µm is collected, the current is 210 nA/cm². This is an upper limit for this trap mechanism at the stated lifetime, and it too can exceed $J_0$.

Tunnelling across the gap is negligible here. For a field $F$ and electron mass $m$, the two-band model has a decay constant $\kappa=\sqrt{2mE(E_g-E)/E_g}/\hbar$ at energy $E$ inside the gap. With $dz=dE/(qF)$ and $\int_0^{E_g}\sqrt{E(E_g-E)}\,dE=\pi E_g^2/8$, the tunnelling exponent is

$$2\int\kappa\,dz=\frac{\pi\sqrt m\,E_g^{3/2}}{2\sqrt2\,\hbar qF}=60.8$$

at the peak field of 0.062 MV/cm found in the depletion approximation. Holes spilling over from the heavily doped side raise the field close to the junction somewhat, but the field falls along the tunnelling path, and the exponent for the whole path is no smaller. Even if all transverse states up to the energy $qV_{\rm tot}$ tunnel with the full probability $e^{-60.8}$, the current stays below $10^{-8}$ nA/cm² when these states are counted with the band-edge mass, and below $2\times10^{-8}$ nA/cm² when they are counted with the two-band dispersion. This bound does not cover tunnelling assisted by traps. With so small an electron mass, a standard estimate of that process (the Hurkx field-enhancement model) raises the trap current at these fields by a factor of roughly two (about 1.7 for a hole tunnelling mass of 0.45, about 2.4 for one as light as the electron's), so the value of $J_{\rm trap}$ above is an order of magnitude, not a precise prediction.

Two optical losses act in the other direction. Photons near the cutoff are absorbed weakly. For an absorption coefficient that rises as the square root of the energy above the gap and reaches $10^4$ cm⁻¹ at 0.1 eV, a single pass through 3 µm absorbs 69% of the thermal photons that enter. An uncoated surface of index 3.5 reflects 31% at normal incidence. Using that reflection for all angles, the front-face current would be about $0.69\times0.69\times6.59\approx3.1$ nA/cm². These losses change $J_0$ by a factor of about two, whereas the traps add a current thousands of times larger.

The value of 7 nA/cm² is thus the radiative limit of a one-sided detector with complete absorption. A dark current far above it, in a diode with this cutoff and temperature, points to processes that this limit leaves out, such as generation through traps, leakage along the surface, or radiation entering from the back. The numerical output below lists the main values used here.

## Values computed for the example and the checks

```
temperature: 300 K; cutoff: 2.0 um
kT: 25.852 meV; cutoff photon energy: 0.6199 eV
kT/h: 6.2510e+12 Hz
xc = hc/(lam_c kT): 23.980
prefactor (2 pi/c^2)(kT/h)^3: 1.7076e+18 /cm2/s
exp(-xc): 3.8529e-11
xc^2 + 2 xc + 2: 624.98; xc^2 alone: 575.02
photon flux, formula: 4.1118e+10 /cm2/s
photon flux, wavelength quadrature: 4.1118e+10 /cm2/s
photon flux, box mode sum: 4.1116e+10 /cm2/s
current density J0: 6.588 nA/cm2 = 6.588e-05 A/m2
J0 with xc^2 alone: 6.061 nA/cm2
d ln J0/d ln lam_c: 22.06; d ln J0/d ln T: 25.06
J0 at 310 K: 14.80 nA/cm2
J0 at 2.1 um cutoff: 18.80 nA/cm2
share of photons between 1.9 and 2.0 um: 0.688
emission at -0.1 V relative to 0 V: 0.0209
net reverse current at -0.1 V: 0.9791 J0
pixel side: 15 um; integration time: 10 ms
electrons per pixel: 925; rms noise: 30.4
--- neglected effects, rough InGaAs parameters ---
absorber thickness: 3.0 um
absorption 0.1 eV above gap: 1e+04 /cm
single-pass absorbed share: 0.691
index of absorber: 3.5; surface reflection: 0.309
index of substrate: 3.1; its square: 9.61
largest substrate-side addition: 63.3 nA/cm2
effective masses: electron 0.037, hole 0.45 (free mass = 1)
intrinsic density: 7.220e+12 /cm3
doping: n side 1e+16 /cm3, p side 1e+18 /cm3
lifetime: 1.0 us; relative permittivity: 14
reverse bias: 1.0 V; built-in voltage: 0.493 V
depletion width: 0.481 um; generating: 0.270 um
peak field: 0.0621 MV/cm
trap generation, integrated: 1.572e+04 nA/cm2
trap generation, formula: 1.562e+04 nA/cm2
trap generation over J0: 2386
undepleted-layer generation, at most: 210 nA/cm2
tunnelling exponent: 60.8
tunnelling current, upper bound: 5.2e-09 nA/cm2
```
